# Critical thickness of a short-circuited ferroelectric film with imperfect electrodes

A ferroelectric film fills $0<z<d$ between two thick metal electrodes joined by a wire. Its polarization $P$ points along $z$ and has the Landau energy density

$$f(P)=\tfrac12 aP^2+\tfrac14 bP^4,\qquad a<0,\quad b>0 .$$

Here $P$ is the part of the polarization that orders. All other polarization of the film responds linearly and is contained in a background permittivity $\varepsilon_b$, so that $D=\varepsilon_0\varepsilon_bE+P$. Electrode $i$ has host permittivity $\varepsilon_i$ and screening length $l_i$, with $i=1$ at $z<0$ and $i=2$ at $z>d$.

The work functions are equal, so the wire brings the deep interiors of both electrodes to the same electrostatic potential, taken as zero. Nothing varies in the film plane, and the surfaces carry no energy of their own that depends on $P$. Polarization is said to nucleate spontaneously if an arbitrarily small $P$ lowers the energy, so that it grows without a barrier. SI equations are used, with engineering units for the numbers.

## (a) The closed loop

**Find the potential drop in each electrode and the relation that the short circuit imposes on $E$ and $D$.**

**Solution.** A small potential $\phi$ shifts the electron levels by $-e\phi$. With a density of states $g_F$ per volume and energy at the Fermi level, the electron density rises by $\delta n=g_Fe\phi$, which is the charge density $\rho=-e^2g_F\phi$. Gauss's law, $-\varepsilon_0\varepsilon_i\phi''=\rho$, becomes

$$\phi''=\frac{\phi}{l_i^2},\qquad l_i^2=\frac{\varepsilon_0\varepsilon_i}{e^2g_F}.$$

The solutions that vanish deep inside are $\phi=\phi_1e^{z/l_1}$ and $\phi=\phi_2e^{-(z-d)/l_2}$. The screening charge is spread over a finite depth, so no charge sheet sits at the interfaces and $D$ is continuous there. Using $D=-\varepsilon_0\varepsilon_i\phi'$ at each interface,

$$D=-\frac{\varepsilon_0\varepsilon_1\phi_1}{l_1},\qquad D=+\frac{\varepsilon_0\varepsilon_2\phi_2}{l_2}.$$

Hence $\phi_1=-Dl_1/(\varepsilon_0\varepsilon_1)$ and $\phi_2=Dl_2/(\varepsilon_0\varepsilon_2)$. For a uniform field in the film, $Ed=\phi_1-\phi_2$, so

$$Ed+\frac{D\Lambda}{\varepsilon_0}=0,\qquad \Lambda=\frac{l_1}{\varepsilon_1}+\frac{l_2}{\varepsilon_2}.$$

The two electrodes enter through the single length $\Lambda$. Unequal screening lengths by themselves do not favour either sign of $P$ in this linear model.

## (b) The depolarizing field

**Express $E$ and $D$ through $P$, and examine thick and thin films.**

**Solution.** Insert $D=\varepsilon_0\varepsilon_bE+P$ into the loop relation and multiply by $\varepsilon_0$:

$$\varepsilon_0Ed+\Lambda(\varepsilon_0\varepsilon_bE+P)=0
\quad\Rightarrow\quad
E=-\frac{\Lambda P}{\varepsilon_0(d+\varepsilon_b\Lambda)} .$$

The displacement follows as

$$D=P-\frac{\varepsilon_b\Lambda P}{d+\varepsilon_b\Lambda}=\frac{d}{d+\varepsilon_b\Lambda}\,P .$$

The field opposes $P$ although the terminals are shorted. The screening charge lies slightly behind the interfaces, and the voltage across these two charge layers must be cancelled by an opposite voltage across the film. For $d\gg\varepsilon_b\Lambda$ this voltage is shared over a large thickness and $E$ falls as $1/d$. For $d\ll\varepsilon_b\Lambda$ the field tends to $-P/(\varepsilon_0\varepsilon_b)$, the value for an isolated film with $D=0$.

## (c) Energy and instability

**Construct the total energy, check that it reproduces the loop relation, and find the thickness at which the unpolarized film loses stability.**

**Solution.** Each electrode stores field energy of density $\tfrac12\varepsilon_0\varepsilon_i\phi'^2$. Changing the electron density by $\delta n$ also costs $(\delta n)^2/(2g_F)=\tfrac12e^2g_F\phi^2=\tfrac12\varepsilon_0\varepsilon_i\phi^2/l_i^2$. The terms of first order in $\delta n$ cancel between the electrodes, because their Fermi levels are equal and electrons are only transferred from one to the other.

For an exponential potential $\phi'^2=\phi^2/l_i^2$, so the two energies are equal. Since $\int\phi^2dz=\phi_i^2l_i/2$, each amounts per area to

$$\frac{\varepsilon_0\varepsilon_i}{2l_i^2}\,\frac{\phi_i^2l_i}{2}
=\frac{\varepsilon_0\varepsilon_i}{4l_i}\left(\frac{Dl_i}{\varepsilon_0\varepsilon_i}\right)^2
=\frac{D^2l_i}{4\varepsilon_0\varepsilon_i}.$$

Both energies in both electrodes add up to $D^2\Lambda/(2\varepsilon_0)$. The total energy per area is therefore

$$G(P,D)=d\,f(P)+\frac{\varepsilon_0\varepsilon_b}{2}E^2d+\frac{\Lambda D^2}{2\varepsilon_0},
\qquad E=\frac{D-P}{\varepsilon_0\varepsilon_b}.$$

At fixed $P$, $\partial G/\partial D=Ed+\Lambda D/\varepsilon_0$. Setting it to zero returns the loop relation, and the second derivative is positive, so this is a minimum. At fixed $D$, $\partial G/\partial P=0$ gives the equation of state $aP+bP^3=E$.

Now eliminate $D$. The loop relation allows $\Lambda D/\varepsilon_0$ to be replaced by $-Ed$, so the electrical energy is

$$\tfrac12Ed(\varepsilon_0\varepsilon_bE-D)=-\tfrac12EPd=\frac{\Lambda d}{2\varepsilon_0(d+\varepsilon_b\Lambda)}P^2 .$$

Consequently

$$\frac Gd=\frac12a_{\rm eff}P^2+\frac14bP^4,\qquad
a_{\rm eff}=a+\frac{\Lambda}{\varepsilon_0(d+\varepsilon_b\Lambda)} .$$

To linear order in $P$, the restoring force per volume is $-a_{\rm eff}P$. It vanishes when $\Lambda/(d+\varepsilon_b\Lambda)=\varepsilon_0|a|$, that is, when $d+\varepsilon_b\Lambda=\Lambda/(\varepsilon_0|a|)$:

$$\boxed{\,d_c=\Lambda\left(\frac1{\varepsilon_0|a|}-\varepsilon_b\right)}$$

The electrical term in $a_{\rm eff}$ decreases with $d$, so $a_{\rm eff}>0$ for $d<d_c$. With $b>0$, every uniform $P\neq0$ then has positive energy. A uniform polar state is absent, not merely hard to reach.

The result requires $\varepsilon_0|a|\varepsilon_b<1$. In the opposite case even the isolated-film stiffness $a+1/(\varepsilon_0\varepsilon_b)$ is negative, and the unpolarized film is unstable at every thickness. For ideal electrodes, $\Lambda\to0$, the critical thickness goes to zero.

## (d) Profiles across the film

**Could a profile $P(z)$ that is not constant become unstable first? Include a gradient energy $\tfrac12g(dP/dz)^2$ with $g>0$.**

**Solution.** Write $P(z)=\bar P+p(z)$, where $p$ has zero mean. Without free charge in the film $D$ is constant along $z$, and

$$E(z)=\frac{D-\bar P}{\varepsilon_0\varepsilon_b}-\frac{p(z)}{\varepsilon_0\varepsilon_b}=\bar E-\frac{p(z)}{\varepsilon_0\varepsilon_b}.$$

The loop relation contains $\int E\,dz=\bar Ed$, so $D$ depends on $\bar P$ alone. In $\int E^2dz$ and $\int P^2dz$ the cross terms vanish because $\int p\,dz=0$. To second order,

$$G=\frac d2a_{\rm eff}\bar P^2+\frac12\int_0^d\left[\left(a+\frac1{\varepsilon_0\varepsilon_b}\right)p^2+g\left(\frac{dp}{dz}\right)^2\right]dz .$$

Without surface energy the boundary condition is $dp/dz=0$, and the normal modes are $p\propto\cos(n\pi z/d)$ with $n=1,2,\dots$ and stiffness

$$a+\frac1{\varepsilon_0\varepsilon_b}+g\left(\frac{n\pi}d\right)^2 .$$

Since $\Lambda/(d+\varepsilon_b\Lambda)<1/\varepsilon_b$, each of these exceeds $a_{\rm eff}$. A zero-mean profile has $D=0$ and gets no help from the electrodes. The uniform mode is thus the softest $P(z)$, and $d_c$ is the stability limit for all profiles that vary only across the film.

## (e) The polarized film

**For $d>d_c$, find $P$ and the largest depolarizing field that any thickness can produce.**

**Solution.** Minimizing $G$ over uniform $P$ gives $P^2=-a_{\rm eff}/b$. With the bulk value $P_0^2=|a|/b$,

$$\frac{P^2}{P_0^2}=1-\frac{\Lambda/(\varepsilon_0|a|)}{d+\varepsilon_b\Lambda}
=\frac{d+\varepsilon_b\Lambda-\Lambda/(\varepsilon_0|a|)}{d+\varepsilon_b\Lambda}
=\frac{d-d_c}{d+\varepsilon_b\Lambda}.$$

The polarization rises from zero as $\sqrt{d-d_c}$ and approaches $P_0$ with a correction of order $1/d$.

By the equation of state, the field magnitude is $|E|=|a|P-bP^3$. Its derivative $|a|-3bP^2$ vanishes at $P=P_0/\sqrt3$, where

$$|E|_{\max}=\frac{|a|P_0}{\sqrt3}\left(1-\frac13\right)=\frac{2|a|P_0}{3\sqrt3}=E_c .$$

This is the intrinsic coercive field, at which a uniformly polarized bulk crystal loses its metastable state. The maximum occurs where $(d-d_c)/(d+\varepsilon_b\Lambda)=1/3$, which gives $d=(3d_c+\varepsilon_b\Lambda)/2$.

## (f) A hafnia-zirconia capacitor

**Evaluate the results for rough parameters of a film between TiN and W: $P_0=20$ uC/cm2, $E_c=2$ MV/cm, $\varepsilon_b=20$, $l_1=0.06$ nm, $l_2=0.05$ nm and $\varepsilon_1=\varepsilon_2=1$.**

**Solution.** In SI units $P_0=0.20$ C/m$^2$ and $E_c=2\times10^8$ V/m. Inverting the expression for $E_c$,

$$a=-\frac{3\sqrt3}{2}\frac{E_c}{P_0}=-2.60\times10^9\ \text{m/F},\qquad \frac1{\varepsilon_0|a|}=43.5 .$$

Thus $\varepsilon_0|a|\varepsilon_b=0.46$, and a critical thickness exists. With $\Lambda=0.06+0.05=0.11$ nm,

$$d_c=0.11\,(43.5-20)\ \text{nm}=2.6\ \text{nm}\quad(49\ \text{bohr}).$$

As a test, the film and both electrodes were divided into finite elements with an arbitrary $P$ in each film element. The lowest stiffness changed sign at 2.581 nm; the formula gives 2.582 nm.

A uniformly polarized 10 nm film has $d+\varepsilon_b\Lambda=12.2$ nm and

$$P=20\sqrt{\frac{10-2.58}{12.2}}=15.6\ \text{uC/cm2},$$

with a depolarizing field of 1.6 MV/cm. At 5 nm $P$ is 11.6 uC/cm2, and at 3 nm it is 5.7 uC/cm2. The largest field, 2.0 MV/cm, occurs near 5 nm and is half of a rough breakdown field of 4 MV/cm.

## (g) What moves or blurs the threshold

**Treat in turn a first-order film, a work-function difference, a dead layer and lateral domains. Then judge the example.**

**Solution.** *First-order film.* Let $b<0$ and add $\tfrac16cP^6$ with $c>0$. The limit $d_c$ for growth from $P=0$ stays, because it depends on the quadratic term alone, but a finite polarization can survive in thinner films. Set $x=P^2$. Equal energy with the unpolarized state and stationarity require

$$a_{\rm eff}+\tfrac12bx+\tfrac13cx^2=0,\qquad a_{\rm eff}+bx+cx^2=0 .$$

Subtracting gives $\tfrac12bx+\tfrac23cx^2=0$, so $x=-3b/(4c)$ and

$$a_{\rm eff}=\frac{3b^2}{4c}-\frac{9b^2}{16c}=\frac{3b^2}{16c}.$$

The thickness of equal energies is therefore $d_c$ with $|a|$ replaced by $|a|+3b^2/(16c)$. Keep $a$ and $P_0$ and choose $b=-|a|/P_0^2$, $c=2|a|/P_0^4$. The replacement multiplies $|a|$ by $1+3/32$, and the thickness is 2.2 nm. This choice also raises the intrinsic coercive field to 3.7 MV/cm, so it illustrates the effect and does not describe the same film. Between 2.2 and 2.6 nm the polar state is then lower in energy, but it must be reached over a barrier.

*Work-function difference.* A difference $eV$ changes the loop relation to $Ed+D\Lambda/\varepsilon_0=V$. The elimination of part (b) now gives

$$a_{\rm eff}P+bP^3=\frac V{d+\varepsilon_b\Lambda}.$$

$P=0$ is no longer a solution, and the sharp threshold is rounded. At $d_c$, where $a_{\rm eff}=0$, the cubic term alone limits $P=[V/(b(d_c+\varepsilon_b\Lambda))]^{1/3}$. For $V=0.1$ V this is 6.9 uC/cm2, a third of $P_0$. It is an imposed polarization of fixed sign, not a stored bit. Among uniform states, two stable ones of opposite sign require $a_{\rm eff}<0$ and $4|a_{\rm eff}|^3>27b\,[V/(d+\varepsilon_b\Lambda)]^2$, which for 0.1 V means a film thicker than 3.7 nm.

*Dead layer.* An unpolarized layer of thickness $t$ and permittivity $\varepsilon_d$ adds the voltage $Dt/(\varepsilon_0\varepsilon_d)$, so $\Lambda$ grows by $t/\varepsilon_d$. For $t=0.5$ nm and $\varepsilon_d=20$ it grows from 0.110 to 0.135 nm, and $d_c$ becomes 3.2 nm.

*Lateral domains.* Stripes of alternating $P$ reduce the depolarizing energy but cost lateral gradient energy. Write the gradient coefficient as $g=|a|\xi^2$. The finite-element model, extended to modulations along the film, gives for $\xi=0.3$ nm a first instability at 2.05 nm, with stripes about 1.9 nm wide. In this case the film polarizes in stripes between 2.05 nm and $d_c$, and at 3, 5 and 10 nm a striped state still has lower energy than the uniform one. The values of $P$ in part (f) then describe the uniform state, not the ground state. At 5 and 10 nm that uniform state is metastable; at 3 nm it is unstable against stripes. For $\xi=0.8$ nm the first instability lies at 2.58 nm, the uniform threshold. For $b>0$ and equal work functions, a film thinner than $d_c$ thus has no uniform polarization, but it can still be polarized in stripes.

*The model beside real capacitors.* The polarization and electrode materials are typical of hafnia memory capacitors. The model's bulk small-signal permittivity, 42, is somewhat above the rough 30 to 40 of such films. The inputs $E_c$, $\varepsilon_b$ and $\Lambda$ are all uncertain. For $E_c$, measured coercive fields, roughly 1 to 2 MV/cm, belong to switching by domains, not to the uniform reversal assumed here. With $E_c=1$ MV/cm and the other inputs fixed, $d_c$ rises to 7.4 nm. It falls to zero at $E_c=2/0.46\approx4.3$ MV/cm, where $\varepsilon_0|a|\varepsilon_b=1$. Ferroelectric behaviour has been reported in hafnia-based films about 1 nm thick, so 2.6 nm is a result for these parameters and not a limit of the material. The screening lengths are also shorter than an atomic spacing, which makes $l_i/\varepsilon_i$ an effective interface parameter.

*Temperature.* If $|a|$ is proportional to $T_0-T$ with a rough $T_0=700$ K, heating from 300 to 358 K raises $d_c$ to 3.4 nm.

*Nonlinear screening.* This does not affect the threshold, where $P\to0$. With $D$ held at its value in the polarized 10 nm film and $P$ pointing from TiN to W, which depletes TiN of electrons, a free-electron treatment raises the drop in TiN from 0.866 to 0.879 V and lowers that in W from 0.722 to 0.718 V. One electrode is depleted of electrons and the other enriched, so the changes partly cancel, and the sum grows by 0.6% of its linear value. For the opposite direction of $P$ the drops are 0.855 and 0.726 V, and the sum shrinks by 0.5%.

*Tunnelling.* With equal Fermi levels no net current flows in the shorted state. An applied voltage drives a current: for a rough 2 eV barrier and a mass of $0.2\,m_e$, a film of thickness $d_c$ passes about 4 A/cm2 at 0.1 V if the transmission is taken as the bare decay factor $e^{-2\kappa d}$ of a flat barrier. Matching the wave functions to free-electron electrodes raises this to about 16 A/cm2, so only the order of magnitude is meaningful.

*Thermal reversal.* If the whole 10 nm film reverses uniformly, the barrier is 60 eV for each 10 nm by 10 nm of its area, about 2300 $kT$ at 300 K. Thermal reversal by this path is negligible. The figure says nothing about reversal through domain nucleation, and the uniform barrier itself vanishes as $d\to d_c$.

The numerical output lists most of the values used in parts (f) and (g).

## Values computed for the example and the checks

```
Input P0 = 20.0 uC/cm2
Input intrinsic coercive field = 2.0 MV/cm
Input eps_b = 20
Input l(TiN), l(W) = 0.06, 0.05 nm; e1 = e2 = 1
a = -2.5981e+09 m/F
b = 6.4952e+10 m^5/(F C^2)
1/(eps0|a|) = 43.47
eps0|a|eps_b = 0.460
Bulk small-signal permittivity = 41.7
Lam = 0.110 nm; eps_b*Lam = 2.20 nm
Critical thickness, formula = 2.582 nm
Critical thickness, finite elements = 2.581 nm
Critical thickness = 48.8 bohr
Film thickness = 10.0 nm
a_eff/a of this film = 0.608
P of this film = 15.60 uC/cm2
D of this film = 12.78 uC/cm2
Depolarizing field of this film = 1.59 MV/cm
P at 2 nm = 0.00 uC/cm2
P at 3 nm = 5.67 uC/cm2
P at 5 nm = 11.59 uC/cm2
P at 30 nm = 18.46 uC/cm2
Largest depolarizing field = 2.00 MV/cm
  reached at thickness 4.97 nm
Rough breakdown field, input = 4.0 MV/cm
Largest field / breakdown field = 0.50
Stripe threshold, xi = 0.3 nm: 2.05 nm
  stripe half period = 1.94 nm
Softest-mode threshold, xi = 0.8 nm: 2.58 nm
First-order variant, equal energies at 2.17 nm
Work-function step, input = 0.1 V
  P induced at d_c = 6.85 uC/cm2
Dead layer, input = 0.5 nm, permittivity 20
  d_c with dead layer = 3.17 nm
d_c if coercive field is 1.0 MV/cm: 7.36 nm
d_c at 358 K (T0 = 700 K) = 3.39 nm
Electron density TiN = 5.20e+22 cm^-3
Electron density W = 1.55e+23 cm^-3
Electrode drops, linear = 0.866 + 0.722 V
Electrode drops, nonlinear = 0.879 + 0.718 V
Tunnel barrier, mass, input = 2.0 eV, 0.2 m_e
exp(-2 kappa d_c) = 5.42e-08
Tunnel current at d_c, 0.1 V = 4.44e+00 A/cm2
Uniform barrier, 10x10 nm2 column = 60.0 eV
  in units of kT at 300 K = 2319
```
